\section*{Screening the Polarization Field of a Nitride Well with Carrier Sheets}

\section{Problem}

A quantum well occupies $0<x<L$ between thick barriers. Polarization charge at its two faces produces a uniform field $F=+1$ MV/cm along $x$ inside the well and no field in the barriers. The relative permittivity is $\varepsilon_r=10$ throughout, and $\varepsilon=\varepsilon_0\varepsilon_r$. Injection or light now supplies equal numbers of electrons and holes, with sheet density $n$ of each. Here $F$ means the field before these carriers are added, and $e>0$ is the elementary charge.

\begin{enumerate}
\item[(a)] To which edge does each kind of carrier move? Does the field of the separated carriers oppose $F$?
\item[(b)] Treat the carriers as thin, uniform sheets at the two edges, much wider than $L$. Find their field inside and outside the well.
\item[(c)] Show that $n=5.5\times10^{12}$ cm$^{-2}$ cancels the field to the accuracy of the quoted figures. What remains, and what voltage does it leave across a well with $L=3$ nm?
\item[(d)] Real carriers have wave functions of finite width. Find the voltage removed by any neutral pair of charge distributions, in terms of the distance between their centroids.
\item[(e)] Can electrons and holes confined in a symmetric well make the field vanish everywhere? Estimate what the density of part (c) achieves in an InGaN well in GaN.
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item[(a)] The force on a charge $q$ is $qF$. An electric field points away from positive charge and towards negative charge.
\item[(b)] Apply Gauss's law to one sheet, using its mirror symmetry, and then add the two fields with their signs.
\item[(c)] Work in SI units: 1 MV/cm is $10^8$ V/m, and 1 cm$^{-2}$ is $10^4$ m$^{-2}$.
\item[(d)] Write the voltage as an integral of the field and integrate by parts.
\item[(e)] Suppose that the field does vanish everywhere. What symmetry do the carrier densities then have?
\end{enumerate}

\section{Solution}

\subsection*{(a) Direction}

The force on a hole is $+eF$, towards $x=L$; the force on an electron is $-eF$, towards $x=0$. The carriers therefore form a positive layer on the right and a negative layer on the left. The field between them points from right to left, along $-x$, and opposes $F$.

The polarization charge gives the same picture. A field $+F$ confined to the well requires a charge $+\varepsilon F$ per area at $x=0$ and $-\varepsilon F$ at $x=L$. Electrons collect at the positive face and holes at the negative one, so the carriers counteract the charge of the face that attracts them.

\subsection*{(b) Field of the two sheets}

Take one sheet with charge $s$ per area at $x=x_0$. Its field is along $x$ and, by mirror symmetry, has equal size and opposite direction on the two sides. A flat box of face area $A$ enclosing part of the sheet has outward flux $2EA$ and contains the charge $sA$. Gauss's law, $2\varepsilon EA=sA$, gives
\begin{equation}
E(x)=\frac{s}{2\varepsilon}\,\mathrm{sgn}(x-x_0).
\label{one}
\end{equation}
The electron sheet has $s=-en$ and $x_0=0$; the hole sheet has $s=+en$ and $x_0=L$. Their total field $E_c$ in the three regions is
\begin{align}
x<0:&\quad E_c=+\frac{en}{2\varepsilon}-\frac{en}{2\varepsilon}=0,\\
0<x<L:&\quad E_c=-\frac{en}{2\varepsilon}-\frac{en}{2\varepsilon}=-\frac{en}{\varepsilon},
\label{two}\\
x>L:&\quad E_c=-\frac{en}{2\varepsilon}+\frac{en}{2\varepsilon}=0.
\end{align}
The well width does not enter the field, and the barriers remain field-free.

To see what ``much wider than $L$'' requires, replace each sheet by a disc of radius $R$. On the axis, at distance $z>0$ from a disc, the rings of radius $r$ add up to
\begin{align}
E&=\frac{s}{4\pi\varepsilon}\int_0^R\frac{2\pi r\,z\,dr}{(r^2+z^2)^{3/2}}
=\frac{sz}{2\varepsilon}\left[-\frac{1}{\sqrt{r^2+z^2}}\right]_0^R\nonumber\\
&=\frac{s}{2\varepsilon}\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).
\end{align}
At the centre of the well $z=L/2$ for both discs, so the field is weaker than equation (\ref{two}) by a relative amount of about $L/(2R)$ when $R\gg L$. For $L=3$ nm and $R=100$ nm this is 1.5 per cent. A direct numerical sum over rings with $R=0.1$ mm gives $-0.9952$ MV/cm at the centre for the density of part (c), which agrees with the value found next.

\subsection*{(c) Cancellation}

The total field in the well is
\begin{equation}
F+E_c=F-\frac{en}{\varepsilon_0\varepsilon_r}.
\label{total}
\end{equation}
It vanishes when
\begin{equation}
n_0=\frac{\varepsilon_0\varepsilon_rF}{e}
=\frac{(8.854\times10^{-12})(10)(10^8)}{1.602\times10^{-19}}\ \mathrm{m^{-2}}
=5.53\times10^{16}\ \mathrm{m^{-2}},
\end{equation}
or $5.53\times10^{12}$ cm$^{-2}$. To two figures this is the stated density. With $n=5.5\times10^{12}$ cm$^{-2}$ itself, the charge per area is
\begin{equation}
en=(1.6022\times10^{-19})(5.5\times10^{16})\ \mathrm{C/m^2}
=8.812\times10^{-3}\ \mathrm{C/m^2},
\end{equation}
which is 0.881 $\mu$C/cm$^2$, and the carrier field has the size
\begin{equation}
\frac{en}{\varepsilon}=\frac{8.812\times10^{-3}}{8.854\times10^{-11}}\ \mathrm{V/m}
=9.95\times10^{7}\ \mathrm{V/m}=0.995\ \mathrm{MV/cm}.
\end{equation}
The sheets thus remove the field except for 0.005 MV/cm, or 0.5 per cent of $F$. This proves the claim for edge sheets. Across 3 nm the voltage falls from $FL=0.300$ V to 0.0014 V.

The role of the permittivity depends on what is held fixed. At fixed $F$, the density $n_0$ is proportional to $\varepsilon_r$. If instead the polarization charge $\varepsilon F$ at the faces is fixed, then $en_0$ must equal that charge and $n_0$ does not depend on $\varepsilon_r$. A larger permittivity then weakens the original field and the carrier field in the same ratio.

\subsection*{(d) Spread charge}

Let $g_e(x)$ and $g_h(x)$ be the probability densities of electrons and holes across the layers, each with integral one. The charge density is $en(g_h-g_e)$, and Gauss's law reads
\begin{equation}
\frac{dE_c}{dx}=\frac{en}{\varepsilon}\left[g_h(x)-g_e(x)\right].
\label{gauss}
\end{equation}
The total charge is zero, so $E_c$ vanishes far away on both sides. Define the removed voltage as $V_c=-\int E_c\,dx$, which is positive when the carrier field opposes $F$. Integration by parts gives
\begin{align}
V_c&=-\bigl[xE_c\bigr]_{-\infty}^{\infty}+\int_{-\infty}^{\infty}x\,\frac{dE_c}{dx}\,dx\nonumber\\
&=\frac{en}{\varepsilon}\left(\int x\,g_h\,dx-\int x\,g_e\,dx\right)
=\frac{en\,d}{\varepsilon}.
\label{centroid}
\end{align}
The boundary term vanishes because bound wave functions, and with them $E_c$, decay exponentially in the barriers. Here $d$ is the hole centroid minus the electron centroid. Edge sheets have $d=L$, which returns the result of part (b).

Define the mean field left, $\bar F$, as the voltage remaining across the whole structure divided by $L$:
\begin{equation}
\bar F=\frac{FL-V_c}{L}=F-\frac{en}{\varepsilon}\,\frac{d}{L}.
\label{mean}
\end{equation}
At a given density, spread carriers remove the fraction $d/L$ of what edge sheets would remove.

\subsection*{(e) Confined carriers}

Suppose that the total field vanishes everywhere. In a well with equal barriers on both sides, the electrons and the holes then each see a potential that is symmetric about $x=L/2$. Each bound level in such a one-dimensional potential has a symmetric probability density, so both centroids lie at $L/2$ and $d=0$. By equation (\ref{centroid}) the carriers remove no voltage, and the original $FL$ remains. This contradicts the supposition. Confined carriers occupying these levels therefore cannot cancel the field everywhere at any finite density: some field must survive to hold them apart.

For an estimate, let each kind of carrier occupy its lowest level and solve
\begin{align}
-\frac{\hbar^2}{2m_e}\psi_e''+\left[-e\phi+U_e\right]\psi_e&=W_e\psi_e,\\
-\frac{\hbar^2}{2m_h}\psi_h''+\left[+e\phi+U_h\right]\psi_h&=W_h\psi_h,
\end{align}
together with equation (\ref{gauss}), where $g_e=|\psi_e|^2$ and $g_h=|\psi_h|^2$. The potential $\phi$ satisfies $-\phi'=F+E_c$ in the well and $-\phi'=E_c$ in the barriers. The band offsets $U_e$ and $U_h$ are zero in the well and 0.35 and 0.15 eV in the barriers. The masses are 0.2 and 1.8 free-electron masses, and $L=3$ nm. The equations are iterated until the potential and the densities agree.

With a negligible carrier density the centroids are 1.73 nm apart, already well short of 3 nm. At $5.5\times10^{12}$ cm$^{-2}$ the carriers have weakened the field that separates them, and $d$ falls to 1.21 nm. Equation (\ref{mean}) gives
\begin{equation}
\bar F=\left(1-0.995\times\frac{1.21}{3.0}\right)\mathrm{MV/cm}=0.60\ \mathrm{MV/cm}.
\end{equation}
The density that cancels the field as edge sheets thus removes about 40 per cent of the voltage $FL$ in this model. $\bar F$ is not the local field: part of $V_c$ drops in the barriers, where the wave functions have tails, so the average inside the well is 0.62 MV/cm, while at its centre the field is 0.42 MV/cm. At twice the density, with all else held fixed, $d$ shrinks to 0.87 nm and about 0.42 MV/cm remains. Doubling the density does not double the voltage removed, because the separation decreases.

The use of one level for each carrier can be judged only in part. A two-dimensional band with two spin states has $m_e/(\pi\hbar^2)$ states per area and energy, so at zero temperature the electrons fill it up to $\pi\hbar^2n/m_e=0.066$ eV. The electron gap listed in the output is not used here: the state above the first lies above the left barrier and is not bound, and the gap falls from 0.202 to 0.187 eV when the barrier width in the computational box goes from 6 to 12 nm. For holes the next computed level is 0.062 eV up, with a Boltzmann factor of 0.09 at 300 K, where the thermal energy is 0.026 eV. The two hole levels lie only 0.072 and 0.009 eV below the right barrier. Filling both at 300 K leaves $\bar F$ at 0.60 MV/cm. If the carriers may also occupy barrier states, holes that escape to the right lengthen $d$, and $\bar F$ falls to 0.55 MV/cm with 6 nm of barrier on each side and to 0.47 MV/cm with 12 nm. The value 0.60 therefore holds only for carriers kept in bound levels. The model also leaves out thermal escape into the barriers, exchange, correlation, electron--hole binding, alloy disorder and the mixing of valence bands. A local-density estimate of exchange and correlation within each kind of carrier lowers $\bar F$ by about 0.01 MV/cm at both densities.

\subsection*{The real case}

The parameters are rough values chosen to represent an InGaN well grown along the polar axis of GaN. The field is on the low side: offsets adding to 0.5 eV correspond to roughly 13 per cent indium, for which the usual polarization fits give 1.6 to 2 MV/cm in a single strained well with field-free barriers. At $F=2$ MV/cm the same model leaves 1.3 MV/cm at $5.5\times10^{12}$ cm$^{-2}$, and the edge-sheet density $1.1\times10^{13}$ cm$^{-2}$ removes about 55 per cent of $FL$. The relation $n_0=\varepsilon F/e$ also assumes field-free barriers. In a periodic stack with barriers of width $L_b$ and no net voltage per period, the face charge is $\varepsilon F(1+L/L_b)$, so 1 MV/cm with $L_b=10$ nm needs $7.2\times10^{12}$ cm$^{-2}$. The assumption that the carriers sit at the edges matters greatly: giving it up raises the mean field left, $\bar F$, from 0.005 to about 0.60 MV/cm in the model above. By comparison, changing the permittivity by 5 per cent at fixed $F$ and $n$ moves the sheet field only between 0.95 and 1.05 MV/cm. The carriers must also be replaced as they recombine. For an assumed lifetime $\tau=10$ ns this takes a current density $en/\tau=(0.881\ \mu\mathrm{C/cm^2})/(10\ \mathrm{ns})=88$ A/cm$^2$, if every injected pair is captured by the well and recombines there. A shorter lifetime raises this current in inverse proportion.

\section{Variations}

\subsection*{1. Unequal sheets}

\emph{The edge sheets have densities $n_e$ and $n_h$ that differ. The charge that balances them lies far away, half on each side. What is the field in the well?}

The two halves of the distant charge produce opposite fields that cancel near the well, so equation (\ref{one}) can be applied to the edge sheets alone:
\begin{equation}
E_c=-\frac{e(n_e+n_h)}{2\varepsilon}\quad(0<x<L),\qquad
E_c=\pm\frac{e(n_h-n_e)}{2\varepsilon}\quad\text{outside},
\end{equation}
with the upper sign for $x>L$ and the lower for $x<0$. Cancellation in the well now requires $n_e+n_h=2\varepsilon F/e$, and the barriers acquire a field. With electrons alone, at $5.5\times10^{12}$ cm$^{-2}$, the carrier field in the well is $-0.498$ MV/cm, so about half of $F$ remains.

The position of the distant charge matters. If all of it, $+en$ per area, lies far to the right, it adds $-en/(2\varepsilon)$ everywhere to its left. The field in the well is then $-en/\varepsilon$, as for a pair of edge sheets, but the same field also fills the right-hand barrier as far as the distant charge.

\subsection*{2. Layers of finite thickness}

\emph{The electrons fill $0<x<w$ uniformly and the holes fill $L-w<x<L$, with $w<L/2$. Where is the field cancelled?}

Integrating equation (\ref{gauss}) from the left gives
\begin{equation}
E_c=-\frac{en}{\varepsilon}\times
\begin{cases}
x/w, & 0<x<w,\\
1, & w<x<L-w,\\
(L-x)/w, & L-w<x<L.
\end{cases}
\end{equation}
Between the layers the field is cancelled as well as by thin sheets. Inside each layer the total field changes linearly between $F$ at the edge of the well and the small remainder in the middle. Each ramp contributes $w/2$ to the integral and the flat part contributes $L-2w$, so
\begin{equation}
V_c=\frac{en}{\varepsilon}\left(\frac{w}{2}+\frac{w}{2}+L-2w\right)=\frac{en}{\varepsilon}(L-w).
\end{equation}
This agrees with equation (\ref{centroid}), because the centroids lie at $w/2$ and $L-w/2$. For $w=L/3$ and the density of part (c), the mean field left is $1-0.995\times\frac{2}{3}=0.34$ MV/cm, although only 0.005 MV/cm remains at the centre. A small field at one point therefore does not imply a small voltage across the well. The numerical output that follows lists the main computed values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS
Polarization field: 1.000 MV/cm
Relative permittivity: 10.0 (no unit)
Sheet density: 5.500e+12 per cm2
Well width: 3.0 nm
Electron mass: 0.2 free-electron masses
Hole mass: 1.8 free-electron masses
Conduction offset: 0.35 eV
Valence offset: 0.15 eV
Temperature: 300 K
Assumed pair lifetime: 10 ns
IDEAL EDGE SHEETS
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-12 F/m
Charge per sheet: 0.8812 uC/cm2
Field size of one sheet: 0.4976 MV/cm
Field size between two sheets: 0.9952 MV/cm
Same from Coulomb sum, signed: -0.9952 MV/cm
Field left over: 0.0048 MV/cm
Density for exact cancellation: 5.5263e+12 per cm2
Voltage across well before screening: 0.300 V
Voltage left with edge sheets: 0.0014 V
NEGLECTED EFFECTS
Centroid separation, unscreened: 1.725 nm
Centroid separation, quoted density: 1.210 nm
Voltage removed, quoted density: 0.120 V
Mean field left, quoted density: 0.599 MV/cm
Centroid separation, twice the density: 0.867 nm
Mean field left, twice the density: 0.425 MV/cm
Electron share outside well: 12.2 percent
Hole share outside well: 9.8 percent
Thermal energy: 0.0259 eV
Electron filling energy at zero temperature: 0.0658 eV
Electron gap to next level: 0.2022 eV
Hole gap to next level: 0.0623 eV
Boltzmann factor of next hole level: 0.090 (no unit)
Sheet field if permittivity is 5 percent lower: 1.048 MV/cm
Sheet field if permittivity is 5 percent higher: 0.948 MV/cm
Current density to replace lost pairs: 88.1 A/cm2
\end{verbatim}
